\subsection*{Premises and a necessary condition}

\textbf{Student.} My impurity solver returns $N$ values of a Green function on the Matsubara axis. How do I decide whether they come from a non-negative spectrum, and how do I find all the spectra that fit?

\textbf{Lecturer.} Fix the premises first. We take one fermionic orbital, set $\hbar=k_B=1$ and measure energies in a fixed unit $D$, so that frequencies and Green functions are pure numbers. A bar denotes complex conjugation. The data are values $G_n$, without error bars, at $N$ distinct points $z_n$ of the open upper half plane $\mathbb H$. For Matsubara data $z_n=i\omega_n$ with $\omega_n=(2n-1)\pi/\beta$ and $n=1,\dots,N$. A spectrum is a non-negative measure $d\mu=A(\omega)\,d\omega$, delta peaks allowed, with finite weight $W=\int d\mu$. It defines
\begin{equation}
f(z)=-G(z)=\int\frac{d\mu(\omega)}{\omega-z},
\label{eq:spec}
\end{equation}
and the anticommutator sum rule is $W=1$. Since $\mathrm{Im}\,(\omega-z)^{-1}=\mathrm{Im}\,z/|\omega-z|^2$, the function $f$ is holomorphic in $\mathbb H$ with $\mathrm{Im}\,f\ge0$. Any function with these two properties is called a Nevanlinna function, or causal.

\textbf{Student.} Then I put $f_n=-G_n$, check $\mathrm{Im}\,f_n\ge0$ at each point, and I am done.

\textbf{Lecturer.} The values also constrain one another. Define the Hermitian Pick matrix
\begin{equation}
P_{mn}=\frac{f_m-\bar f_n}{z_m-\bar z_n}.
\label{eq:pick}
\end{equation}
Insert \eqref{eq:spec} and bring the two fractions to a common denominator. The factor $z_m-\bar z_n$ cancels, and for any complex vector $\xi$
\begin{equation}
\begin{aligned}
P_{mn}&=\int\frac{d\mu(\omega)}{(\omega-z_m)(\omega-\bar z_n)},\\
\xi^\dagger P\xi&=\int|S(\omega)|^2\,d\mu\ge0,\qquad
S(\omega)=\sum_m\frac{\bar\xi_m}{\omega-z_m}.
\end{aligned}
\label{eq:gram}
\end{equation}
So $P$ is positive semidefinite, written $P\succeq0$. Your test checks its diagonal, $P_{nn}=\mathrm{Im}\,f_n/\mathrm{Im}\,z_n$.

\textbf{Student.} But the converse is false. Take $f_n=1$ for all $n$, so that $P=0$. A spectrum with $W>0$ gives $\mathrm{Im}\,f>0$, and $W=0$ gives $f=0$. No spectrum fits these data.

\textbf{Lecturer.} Correct: the constant $1$ is a Nevanlinna function that lacks the form \eqref{eq:spec}. We therefore prove two statements. The first is Pick's theorem: a Nevanlinna function with $f(z_n)=f_n$ exists if and only if $P\succeq0$; it is unique if $P$ is also singular, and it contains one free function if $P$ is positive definite. The second statement will add the condition on the weight.

\subsection*{From the half plane to the disc}

\textbf{Lecturer.} If some $\mathrm{Im}\,f_n<0$, there is no causal interpolant and $P_{nn}<0$, in agreement with the theorem. So assume $\mathrm{Im}\,f_n\ge0$ and apply the Cayley map,
\begin{equation}
\theta=\frac{f-i}{f+i},\qquad f=i\,\frac{1+\theta}{1-\theta},\qquad
\lambda_n=\frac{f_n-i}{f_n+i}.
\label{eq:cayley}
\end{equation}
Because $1-|\theta|^2=4\,\mathrm{Im}\,f/|f+i|^2$, a Nevanlinna function becomes a contractive one, meaning holomorphic in $\mathbb H$ with $|\theta|\le1$. The conditions to be met are $\theta(z_n)=\lambda_n$.

\textbf{Student.} Your inverse map blows up wherever $\theta=1$.

\textbf{Lecturer.} By the maximum modulus principle, a contractive function that reaches modulus one inside $\mathbb H$ is constant. The constant $1$ does not interpolate, since a finite $f_n$ gives $\lambda_n\ne1$. Causal and contractive interpolants thus correspond one to one.

The matrix is carried along. From \eqref{eq:cayley}, $1-\lambda_m\bar\lambda_n=-2i(f_m-\bar f_n)/[(f_m+i)(\bar f_n-i)]$. With the kernel $K_{mn}=i/(z_m-\bar z_n)$ this gives
\begin{equation}
Q_{mn}\equiv K_{mn}\,(1-\lambda_m\bar\lambda_n)
=\frac{2P_{mn}}{(f_m+i)(\bar f_n-i)}.
\label{eq:Q}
\end{equation}
Hence $Q=XPX^\dagger$ with an invertible diagonal matrix $X$. By Sylvester's law of inertia, such a congruence preserves the numbers of positive, zero and negative eigenvalues. We may study $Q$ in place of $P$.

\subsection*{Removing one point}

\textbf{Lecturer.} Let the $\lambda_n$ now be arbitrary complex numbers, so that the argument can be repeated, and put $\gamma_1=\lambda_1$. The diagonal elements are $Q_{nn}=(1-|\lambda_n|^2)/(2\,\mathrm{Im}\,z_n)$. There are three cases.

In case A, some $|\lambda_n|>1$. No contractive interpolant exists, and $Q_{nn}<0$.

In case B, all $|\lambda_n|\le1$ and $|\gamma_1|=1$. An interpolant must be the constant $\gamma_1$, so it exists if and only if all $\lambda_n$ equal $\gamma_1$. In that event $Q=0$. If instead some $\lambda_n\ne\gamma_1$, then $Q_{1n}\ne0$ while $Q_{11}=0$. The principal minor on the indices $1,n$ is then $-|Q_{1n}|^2<0$, and $Q$ has a negative eigenvalue.

In case C, all $|\lambda_n|\le1$ and $|\gamma_1|<1$. Define
\begin{equation}
T_1(\lambda)=\frac{\lambda-\gamma_1}{1-\bar\gamma_1\lambda},\qquad
B_k(z)=\frac{z-z_k}{z-\bar z_k}.
\label{eq:TB}
\end{equation}
Multiplying out the numerators shows that
\begin{equation}
1-T_1(\lambda)\overline{T_1(\lambda')}
=\frac{(1-|\gamma_1|^2)(1-\lambda\bar\lambda')}
{(1-\bar\gamma_1\lambda)(1-\gamma_1\bar\lambda')}.
\label{eq:mob}
\end{equation}
Set $\lambda'=\lambda$ and note that the inverse of $T_1$ has the same form with $-\gamma_1$. It follows that $T_1$ maps the open unit disc onto itself, and the unit circle onto itself. The function $B_1$ maps $\mathbb H$ one to one onto the open disc, sends $z_1$ to zero and has modulus one on the real axis. For a contractive interpolant $\theta$, the function $T_1(\theta)$ is contractive and vanishes at $z_1$. Divide out this zero: $\theta_2=T_1(\theta)/B_1$.

\textbf{Student.} You divide by something of modulus less than one. Why should the quotient stay contractive?

\textbf{Lecturer.} Regard $T_1(\theta)$ as a function of the variable $B_1$. It is holomorphic on the disc, bounded by one and zero at the origin, so Schwarz's lemma gives $|T_1(\theta)|\le|B_1|$. The singularity of $\theta_2$ at $z_1$ is removable, and $|\theta_2|\le1$. Solving for $\theta$,
\begin{equation}
\theta=\frac{B_1\theta_2+\gamma_1}{\bar\gamma_1B_1\theta_2+1}.
\label{eq:step}
\end{equation}
Conversely, any contractive $\theta_2$ in \eqref{eq:step} yields a contractive $\theta$ with $\theta(z_1)=\gamma_1$. The remaining conditions hold if and only if
\begin{equation}
\theta_2(z_n)=\lambda^{(2)}_n\equiv\frac{T_1(\lambda_n)}{B_1(z_n)},
\qquad n=2,\dots,N,
\label{eq:newdata}
\end{equation}
where $B_1(z_n)\ne0$ because the points are distinct. This is the same problem with one point fewer.

\textbf{Student.} That reduces the functions. You have not shown that the matrix follows.

\textbf{Lecturer.} Write $\tau_n=T_1(\lambda_n)$. By \eqref{eq:mob}, $Q$ is congruent, through a diagonal matrix, to $Q'_{mn}=K_{mn}(1-\tau_m\bar\tau_n)$. Since $\tau_1=0$, the first row and column of $Q'$ are those of $K$, and $K_{11}=1/(2\,\mathrm{Im}\,z_1)>0$. Subtract $K_{m1}/K_{11}$ times the first row from each row $m\ge2$, and do the conjugate operation on the columns. This is another congruence. It leaves $K_{11}$ and a separate block with elements $Q'_{mn}-K_{m1}K_{1n}/K_{11}$.

To simplify the block, use the identity
\[
(z_m-\bar z_1)(z_1-\bar z_n)-(z_m-\bar z_n)(z_1-\bar z_1)
=(z_m-z_1)(\bar z_1-\bar z_n).
\]
Dividing by its first product and multiplying by $K_{mn}$ gives
\begin{equation}
K_{mn}-\frac{K_{m1}K_{1n}}{K_{11}}=K_{mn}B_1(z_m)\overline{B_1(z_n)}.
\label{eq:kernel}
\end{equation}
With $\tau_n=B_1(z_n)\lambda_n^{(2)}$ the block becomes
\begin{equation}
Q'_{mn}-\frac{K_{m1}K_{1n}}{K_{11}}
=B_1(z_m)\,Q^{(2)}_{mn}\,\overline{B_1(z_n)},
\label{eq:block}
\end{equation}
where $Q^{(2)}$ is the matrix \eqref{eq:Q} of the reduced data \eqref{eq:newdata}. So $Q$ has one more positive eigenvalue than $Q^{(2)}$, and the same numbers of zero and negative eigenvalues.

\subsection*{The criterion and the Schur fraction}

\textbf{Lecturer.} Now repeat, with $\theta_1=\theta$. At stage $k$ the Schur parameter is $\gamma_k=\lambda_k^{(k)}$, and it defines $T_k$ as in \eqref{eq:TB}. The recursion has three possible endings.

It may meet case A, or case B with unequal values. Then there is no interpolant, and $Q$ has a negative eigenvalue.

It may meet case B with equal values after $r<N$ steps. Then the remaining matrix vanishes, so $Q\succeq0$ has rank $r$ and is singular. The function $\theta_{r+1}$ is forced to be the constant $\gamma_{r+1}$, and \eqref{eq:step}, applied $r$ times, gives a unique interpolant, which is rational.

Or it may complete $N$ steps with all $|\gamma_k|<1$. Then $Q$ is positive definite, and no condition remains on the contractive function $\phi=\theta_{N+1}$.

\textbf{Student.} You have gone from the ending to the matrix. I need to go from the matrix to the ending.

\textbf{Lecturer.} The endings exhaust all possibilities, and the three properties of $Q$ exclude one another. Each property therefore identifies its ending, and Pick's theorem is proved.

To list the interpolants in the positive definite case, note that composing fractional linear maps multiplies their coefficient matrices. Thus \eqref{eq:step} gives the Schur fraction
\begin{equation}
\theta(z)=\frac{a(z)\phi(z)+b(z)}{c(z)\phi(z)+d(z)},
\label{eq:fraction}
\end{equation}
with $\phi$ any contractive function and
\begin{equation}
\begin{pmatrix}a&b\\c&d\end{pmatrix}=M_1M_2\cdots M_N,\qquad
M_k=\begin{pmatrix}B_k&\gamma_k\\ \bar\gamma_kB_k&1\end{pmatrix}.
\label{eq:M}
\end{equation}
The determinant is $ad-bc=\prod_kB_k\,(1-|\gamma_k|^2)$. It vanishes at the data points, where $\phi$ drops out, and nowhere else in $\mathbb H$. Different functions $\phi$ therefore give different interpolants. In the singular case the same formula holds with $r$ factors and $\phi=\gamma_{r+1}$.

\subsection*{The weight of the spectrum}

\textbf{Student.} You still owe me a spectrum. My constant data passed all of this.

\textbf{Lecturer.} Here is the second statement. Let all $f_n$ be nonzero, as they are for any spectrum with $W>0$, and collect them in a column $\mathbf f$. The data come from a spectrum with $W\le1$ if and only if
\begin{equation}
P-\mathbf f\,\mathbf f^\dagger\succeq0.
\label{eq:weight}
\end{equation}
For necessity, observe that $\xi^\dagger\mathbf f=\int S\,d\mu$. The Cauchy--Schwarz inequality and \eqref{eq:gram} give $|\xi^\dagger\mathbf f|^2\le W\,\xi^\dagger P\xi\le\xi^\dagger P\xi$. Your constant data fail this test.

For sufficiency, change the unknown function to $g=1/G-z$, that is,
\begin{equation}
f(z)=-\frac1{z+g(z)},\qquad g_n=-\frac1{f_n}-z_n.
\label{eq:g}
\end{equation}
The Pick matrix of the new data is
\begin{equation}
P^g_{mn}=\frac{g_m-\bar g_n}{z_m-\bar z_n}
=\frac{P_{mn}-f_m\bar f_n}{f_m\bar f_n},
\label{eq:Pg}
\end{equation}
which is congruent to the matrix in \eqref{eq:weight}. Pick's theorem then supplies a Nevanlinna function $g$ through the $g_n$. Because $\mathrm{Im}(z+g)\ge\mathrm{Im}\,z>0$, the function $f$ in \eqref{eq:g} is Nevanlinna and obeys $y|f(iy)|\le1$ for $y>0$. The Herglotz representation theorem says that a Nevanlinna function with bounded $y|f(iy)|$ has the form \eqref{eq:spec}, with a unique measure of weight $W=\lim_{y\to\infty}y|f(iy)|$. Hence a spectrum exists, and $W\le1$.

No such spectrum is missed. The necessary condition for a single arbitrary point $z$ reads $\mathrm{Im}\,f/\mathrm{Im}\,z\ge|f|^2$, which is $\mathrm{Im}\,g\ge0$.

\textbf{Student.} At most one is not one, and the sum rule demands one.

\textbf{Lecturer.} If $P^g$ is semidefinite and singular, there is a single candidate, and its weight decides the matter. If $P^g$ is positive definite, build the Schur fraction for $g$ and choose a constant $\phi$ with $|\phi|<1$. As $z\to\infty$ every $B_k$ tends to one, and each step maps the open disc onto itself. So $\theta$ tends to a point inside the disc, $g$ tends to a finite limit, and $W=1$.

For another bound $W\le W_0$, apply \eqref{eq:weight} to $f/W_0$; the condition becomes $P-\mathbf f\,\mathbf f^\dagger/W_0\succeq0$. A positive definite $P$ satisfies it for large enough $W_0$, so it does guarantee a spectrum of finite weight. Your counterexample needed a singular $P$.

\textbf{Student.} With $P^g$ positive definite and $\phi$ free in the Schur fraction for $g$, what do the data actually determine?

\textbf{Lecturer.} Fix a point $z$ in $\mathbb H$ other than the data points. There $\phi(z)$ ranges over the closed unit disc, and $f(z)$ is a fractional linear function of it, bounded by $1/\mathrm{Im}\,z$. The values allowed by $W\le1$ therefore fill a closed disc.

At a real frequency $\omega$, however, $|B_k|=1$, and each step maps the open unit disc onto itself. A suitable constant $\phi$ with $|\phi|<1$ then gives $g(\omega)$, and with it $f(\omega)$, any prescribed value with positive imaginary part. This $f$ is rational without real poles, so Stieltjes inversion gives $A(\omega)=\mathrm{Im}\,f(\omega)/\pi$. At any one real frequency, the data and the sum rule allow every positive value of $A$.

\subsection*{Numerical illustration: the semicircular band}

\textbf{Student.} Then show me how large that disc is.

\textbf{Lecturer.} Take the model spectrum $A_{\rm sc}(\omega)=(2/\pi)\sqrt{1-\omega^2}$ for $|\omega|\le1$, with the half bandwidth $D$ as the unit, at $\beta D=100$. In \eqref{eq:spec} substitute $\omega=\cos\alpha$, write $\sin^2\alpha=(1-z^2)-(\cos\alpha-z)(\cos\alpha+z)$, and use $\int_0^\pi d\alpha/(\cos\alpha-z)=i\pi/\sqrt{1-z^2}$ with the principal root. The result is
\begin{equation}
f_{\rm sc}=2iu,\qquad u=\sqrt{1-z^2}+iz,\qquad
z=\frac i2\Bigl(\frac1u-u\Bigr),
\label{eq:u}
\end{equation}
and \eqref{eq:g} gives $g_{\rm sc}=iu/2$. At the Matsubara points $u_k=\sqrt{1+\omega_k^2}-\omega_k$ lies between zero and one, and
\begin{equation}
B_k=\frac{(u_k-u)(1+uu_k)}{(u_k+u)(1-uu_k)}.
\label{eq:Bu}
\end{equation}

We run the recursion on $g$. Suppose $\theta_k=(u-s_k)/(u+s_k)$ with $s_k>0$, which holds for $k=1$ with $s_1=2$. Evaluating at $u_k$ gives $\gamma_k$, and then $T_k(\theta_k)=(u-u_k)/(u+u_k)$. Division by \eqref{eq:Bu} leaves $\theta_{k+1}=(uu_k-1)/(uu_k+1)$, which has the supposed form again. By induction,
\begin{equation}
\gamma_k=\frac{u_k-s_k}{u_k+s_k},\qquad s_1=2,\qquad s_{k+1}=\frac1{u_k}.
\label{eq:gammas}
\end{equation}
The first four parameters are $-0.347$, $-0.0627$, $-0.125$ and $-0.185$. All $|\gamma_k|<1$, so $P^g$ is positive definite for every $N$.

\textbf{Student.} That follows the semicircle through the recursion. I want the other interpolants too.

\textbf{Lecturer.} Introduce the columns $V_k(u)=(u-s_k,\;u+s_k)^T$. Multiplication by the matrix in \eqref{eq:M} gives
\begin{equation}
M_kV_{k+1}(u)=\frac{2(1+uu_k)}{(u_k+s_k)(u+u_k)}\,V_k(u).
\label{eq:V}
\end{equation}
Replacing $u$ by $-1/u$ leaves $z$, and hence $M_k$, unchanged. So \eqref{eq:V} also holds for $V_{k+1}(-1/u)$, with the prefactor multiplied by $(u_k^2-u^2)/(1-u^2u_k^2)$. Decompose $(\phi,1)^T$ as a multiple of $V_{N+1}(u)+t\,V_{N+1}(-1/u)$. The $N$ matrices turn this into a multiple of $V_1(u)+t\,\Pi\,V_1(-1/u)$, where
\begin{equation}
t=u\,\frac{uu_N(1-\phi)-(1+\phi)}{u(1+\phi)+u_N(1-\phi)},\qquad
\Pi=\prod_{k=1}^N\frac{u_k^2-u^2}{1-u^2u_k^2}.
\label{eq:tPi}
\end{equation}
The ratio of its two components is $\theta$. The Cayley map gives $g=(i/2)(u-t\Pi/u)/(1+t\Pi)$, and \eqref{eq:g} yields all the interpolants with $W\le1$:
\begin{equation}
f=2iu\,\frac{1+t\Pi}{1-u^2t\Pi},\qquad
\frac f{f_{\rm sc}}-1=\frac{(1+u^2)\,t\Pi}{1-u^2t\Pi}.
\label{eq:all}
\end{equation}

Now evaluate the disc at the next Matsubara point, $u=u_{N+1}$. All the $M_k$ are real there, so the disc is symmetric about the imaginary axis. The ends of a diameter come from $\phi=1$ and $\phi=-1$, that is, from $t=-1$ and $t=u^2$. Subtracting the two values in \eqref{eq:all} gives the diameter relative to $|f_{\rm sc}|$,
\begin{equation}
w_N=\frac{(1+u^2)^2\,\Pi}{(1+u^2\Pi)(1-u^4\Pi)},\qquad u=u_{N+1}.
\label{eq:window}
\end{equation}

The table lists $w_N$ and two properties of the interpolant with $\phi=0$, which has weight one. These are its relative deviation $\epsilon_N=|f/f_{\rm sc}-1|$ at the chosen point $z=0.5+0.1\,i$, and its spectrum at $\omega=0.5$, where the semicircle has $A_{\rm sc}=0.551$.

\begin{center}
\begin{tabular}{rccc}
\hline
$N$ & $-\log_{10}w_N$ & $-\log_{10}\epsilon_N$ & $A(0.5)$\\
\hline
4 & $1.5$ & $0.57$ & $0.410$\\
8 & $4.3$ & $0.85$ & $0.313$\\
16 & $11.3$ & $1.61$ & $0.238$\\
32 & $31.8$ & $3.21$ & $0.293$\\
64 & $90.0$ & $6.42$ & $0.065$\\
\hline
\end{tabular}
\end{center}

\textbf{Student.} A binary mantissa of 53 bits resolves about 16.0 decimal digits. In your last two rows the disc is narrower than that.

\textbf{Lecturer.} Yes, and that is why these data need extended precision. Leave the first $N$ values untouched and give $f_{N+1}$ a relative error larger than $w_N$. It leaves the disc, so the matrix \eqref{eq:weight} for $N+1$ points acquires a negative eigenvalue, although the underlying spectrum is non-negative. For $N=64$ this threshold lies at 90.0 decimal digits. Formula \eqref{eq:window} reaches such small widths because it expresses them through the product $\Pi$, without subtracting the two end values numerically.

\textbf{Student.} Off the axis the deviation falls from row to row. With enough digits and enough points, does $\phi=0$ converge on the real axis too?

\textbf{Lecturer.} No. For real $|\omega|<1$ we have $|u|=1$ and $1+u^2\ne0$, and every factor of $\Pi$ has modulus one. As $N\to\infty$, $u_N\to0$, so \eqref{eq:tPi} with $\phi=0$ gives $t\to-1$. By \eqref{eq:all}, $|f/f_{\rm sc}-1|$ is at least $|1+u^2|\,|t|/(1+|t|)$, which tends to $|1+u^2|/2>0$. The semicircle itself is the member with $t=0$, that is, $\phi=(uu_N-1)/(uu_N+1)$. Every other contractive $\phi$ reproduces the same $N$ Matsubara values with a different non-negative spectrum.